Dear colleague,

The g factors of a low-spin $d^5$ ion in an octahedron follow from one operator identity and one $2\times2$ diagonalisation. Here is the derivation, followed by numbers for a model of Ir$^{4+}$ in K$_2$IrCl$_6$.

## Premises and conventions

1. The octahedral splitting confines the electrons to the orbitals $|X\rangle=|yz\rangle$, $|Y\rangle=|zx\rangle$, $|Z\rangle=|xy\rangle$. States with electrons in $e_g$ are left out.
2. Angular momenta are in units of $\hbar$. The Zeeman energy of an electron is $\mu_B\mathbf B\cdot(\mathbf L+2\mathbf s)$, with $\mu_B>0$ and the spin factor set to 2.
3. The spin–orbit parameter $\zeta$ is positive. A tetragonal distortion along $z$ raises $|xy\rangle$ by $\Delta$ relative to $|yz\rangle$ and $|zx\rangle$; $\Delta$ may have either sign.
4. The Coulomb energy is the same for all six states of $t_{2g}^5$. In a cubic field this follows from Schur's lemma, since they form one $^2T_2$ multiplet; it is kept as a premise when $\Delta\neq0$.

## Step 1: the T–P isomorphism

Apply $L_z=-i(x\partial_y-y\partial_x)$ to the angular forms of the orbitals:

$$L_z(yz)=-i\,zx,\qquad L_z(zx)=i\,yz,\qquad L_z(xy)=-i(x^2-y^2).$$

The function $x^2-y^2$ is even in each coordinate, while every $t_{2g}$ function is odd in two of them. The last result is therefore orthogonal to $t_{2g}$, and projection removes it.

For $p$ orbitals the same operator gives $l_z|x\rangle=i|y\rangle$, $l_z|y\rangle=-i|x\rangle$, $l_z|z\rangle=0$. With $X,Y,Z$ in the places of $x,y,z$, the projected $L_z$ is thus $-l_z$. Cyclic permutation of the axes gives the other components.

If the orbitals are covalent but keep cubic $T_2$ symmetry, the projected $\mathbf L$ is still proportional to $\mathbf l$, because $T_2\otimes T_2$ contains $T_1$ once. Hence

$$P\mathbf LP=-k\,\mathbf l,\qquad l=1,$$

with $k=1$ for pure $d$ functions. I use the same $k$ for all components when $\Delta\ne0$. The spin–orbit coupling becomes $-\zeta\,\mathbf l\cdot\mathbf s$, where $\zeta$ is the effective parameter within $t_{2g}$, so no further factor $k$ appears. The matrices $\mathbf l$ obey $[l_x,l_y]=il_z$, so $\mathbf j=\mathbf l+\mathbf s$ is an angular momentum.

## Step 2: cubic levels and g factors

From $\mathbf l\cdot\mathbf s=\tfrac12[j(j+1)-2-\tfrac34]$, the one-electron energies are

$$\varepsilon_{3/2}=-\tfrac12\zeta\ \text{(four states)},\qquad \varepsilon_{1/2}=+\zeta\ \text{(two states)}.$$

The projection theorem replaces a vector $\mathbf v$ within one $j$ by $\mathbf j\,\langle\mathbf v\cdot\mathbf j\rangle/[j(j+1)]$.

- For $j=\tfrac12$: $\langle\mathbf l\cdot\mathbf j\rangle=1$ and $\langle\mathbf s\cdot\mathbf j\rangle=-\tfrac14$, so $\mathbf l\to\tfrac43\mathbf j$ and $\mathbf s\to-\tfrac13\mathbf j$.
- For $j=\tfrac32$: $\langle\mathbf l\cdot\mathbf j\rangle=\tfrac52$ and $\langle\mathbf s\cdot\mathbf j\rangle=\tfrac54$, so $\mathbf l\to\tfrac23\mathbf j$ and $\mathbf s\to\tfrac13\mathbf j$.

Inserting these in $-k\mathbf l+2\mathbf s$ gives

$$g_{1/2}=-\frac{2+4k}{3},\qquad g_{3/2}=\frac{2(1-k)}{3}.$$

For $t_{2g}^1$ the electron occupies the lower quartet, whose $g$ vanishes at $k=1$: the orbital and spin moments cancel.

## Step 3: from one electron to five

Five electrons are the filled shell $|F\rangle$ with one removed. Let $|\bar a\rangle=c_a|F\rangle$, where $c_a$ removes an electron from state $a$. For a one-electron operator $A=\sum A_{ij}c_i^\dagger c_j$, the relation $[A,c_b]=-\sum_jA_{bj}c_j$ gives

$$\langle\bar a|A|\bar b\rangle=\delta_{ab}\,\mathrm{Tr}A-A_{ba}.$$

Energies are thus reversed, apart from a constant. The ground state has its hole in the highest one-electron level, the $j=\tfrac12$ doublet, and the quartet lies $\tfrac32\zeta$ above it.

The Zeeman operator has zero trace. Within a doublet it is a combination of Pauli matrices, and the hole matrix is minus its transpose. Since $-\sigma_a^{T}=\sigma_y\sigma_a\sigma_y$ for $a=x,y,z$, the two are related by a change of basis. The hole doublet therefore has the g factors of the corresponding electron doublet, and in the cubic field

$$|g|=\frac{2+4k}{3}.$$

## Step 4: tetragonal field

Let $|m\rangle$ be the eigenstates of $l_z$ with standard phases, so that $|0\rangle=|xy\rangle$. The one-electron Hamiltonian is

$$h=-\zeta\,\mathbf l\cdot\mathbf s+\Delta(1-l_z^2),$$

which conserves $j_z$. The state $|1,\uparrow\rangle$ is alone at $j_z=\tfrac32$, with energy $-\tfrac12\zeta$. For $j_z=\tfrac12$, in the basis $|0,\uparrow\rangle,|1,\downarrow\rangle$,

$$h=\begin{pmatrix}\Delta&-\zeta/\sqrt2\\-\zeta/\sqrt2&\zeta/2\end{pmatrix}.$$

The upper eigenvalue is at least the diagonal element $\tfrac12\zeta$, so it lies above $-\tfrac12\zeta$. This is the doublet that holds the hole. Write its state and the time-reversed partner as

$$\psi_+=\sin\theta|0,\uparrow\rangle-\cos\theta|1,\downarrow\rangle,\qquad
\psi_-=\sin\theta|0,\downarrow\rangle-\cos\theta|{-1},\uparrow\rangle.$$

The energy is

$$\langle h\rangle=\tfrac12\left(\Delta+\tfrac12\zeta\right)+\tfrac12\left(\tfrac12\zeta-\Delta\right)\cos2\theta+\frac{\zeta}{\sqrt2}\sin2\theta .$$

Its maximum over $\theta$ is the upper eigenvalue, reached at

$$\tan2\theta=\frac{2\sqrt2\,\zeta}{\zeta-2\Delta},\qquad 0<2\theta<\pi .$$

With $x=\Delta/\zeta$ and $R=\sqrt{(1-2x)^2+8}$, this means $\cos2\theta=(1-2x)/R$ and $\sin2\theta=2\sqrt2/R$. The eigenvalues of the block are $\tfrac12\Delta+\tfrac14\zeta\pm\tfrac14\zeta R$. The excitation energies of $t_{2g}^5$ are then

$$E_a=\tfrac12\zeta R,\qquad E_b=\tfrac12\Delta+\tfrac34\zeta+\tfrac14\zeta R .$$

**Field along $z$.** The operator $-kl_z+2s_z$ equals $1$ on $|0,\uparrow\rangle$ and $-(1+k)$ on $|1,\downarrow\rangle$. Its expectation value in $\psi_+$ is $g_\parallel/2$, so

$$|g_\parallel|=2\left|\sin^2\theta-(1+k)\cos^2\theta\right|.$$

**Field along $x$.** The operator $-kl_x+2s_x$ changes $j_z$ by $\pm1$, so it has no diagonal elements in the doublet. Between $\psi_+$ and $\psi_-$ the spin part gives $\sin^2\theta$. The matrix elements of $l_x$ between $|0\rangle$ and $|\pm1\rangle$ are $1/\sqrt2$, so the two orbital terms add to $-k(-2\sin\theta\cos\theta/\sqrt2)=k\sin2\theta/\sqrt2$. The sum is $g_\perp/2$:

$$|g_\perp|=\left|2\sin^2\theta+\sqrt2\,k\sin2\theta\right|.$$

A quarter turn about $z$ gives the same magnitude for $y$. At $\Delta=0$, $\sin^2\theta=\tfrac13$ and $\sin2\theta=2\sqrt2/3$, and both formulas return $(2+4k)/3$.

## Step 5: reading $k$ and $\Delta/\zeta$ from a spectrum

To first order in $x$, $1/R=\tfrac13(1+\tfrac29x)$ and $\cos2\theta=\tfrac13-\tfrac{16}{27}x$. For $k>0$ near the cubic point,

$$|g_\parallel|=\frac{2+4k}3-2\eta,\qquad |g_\perp|=\frac{2+4k}3+\eta,\qquad \eta=\frac{8}{27}(2+k)\frac{\Delta}{\zeta}.$$

The sum $|g_\parallel|+2|g_\perp|$ has no first-order term, so to this order

$$k=\frac{|g_\parallel|+2|g_\perp|-2}{4},\qquad
\frac{\Delta}{\zeta}=\frac{9\,(|g_\perp|-|g_\parallel|)}{8(2+k)} .$$

## Numbers for a model of K$_2$IrCl$_6$

Formal charges K$^+$ and Cl$^-$ leave Ir$^{4+}$, with five $5d$ electrons. I place them in $t_{2g}$ of an IrCl$_6$ octahedron and take assumed parameters: $\zeta$ = 400 meV, $k$ = 0.8, and a tetragonal splitting $\Delta$ = 50 meV. The results below belong to this model.

Without the distortion, $|g|$ = 1.73 and the quartet lies 600 meV above the ground doublet. With it, $\theta$ = 37.6° and:

| Quantity | Value |
|---|---|
| $E_a$ | 585 meV |
| $E_b$ | 618 meV |
| $\lvert g_\parallel\rvert$ | 1.52 |
| $\lvert g_\perp\rvert$ | 1.84 |

In a spectrometer at 9.5 GHz, the resonance condition $h_{\rm P}\nu=|g|\mu_BB$, with $h_{\rm P}$ Planck's constant, puts the lines of an isolated ion at 0.447 T for a field along $z$ and 0.369 T for a field perpendicular to it.

Fed with these two g factors, the first-order formulas of Step 5 return $k$ = 0.798 and $\Delta/\zeta$ = 0.129, against the model's inputs 0.8 and 0.125.